# Locating contact in a closing tunnelling gap with an implicit method: a numerical check

```python
"""Contact time of an electrochemical tunnelling gap: implicit versus explicit.

Result under test: with gap x and cell voltage V obeying
    dx/dt = -u(V),   u = 2 v0 sinh(V / 2VT)
    RC dV/dt = Va - (1 + g(x)) V,   g = R Gc exp(-2 kappa x)
the electrical relaxation rate (1+g)/(RC) grows as the gap closes. A fixed
explicit step loses stability where step*rate = 2 and reports a false early
contact. An L-stable implicit method with event location gives the true one.

Symbols: v0 exchange speed, VT thermal voltage, Va applied voltage, R series
resistance, C parallel capacitance, Gc contact conductance, kappa tunnelling
decay constant. Gaps are in nm, voltages in V, times in s inside the program.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Chosen model parameters
Va, R, C = 0.5, 1.0e5, 1.0e-10
temperature, barrier_eV = 300.0, 2.0
exchange_density = 1.0          # A/m^2
atomic_volume = 0.012           # nm^3
tip_area = 100.0                # nm^2
x_start = 2.0                   # nm

VT = const.k * temperature / const.e
v0 = exchange_density * atomic_volume * 1e-27 / const.e * 1e9
kappa = math.sqrt(2 * const.m_e * barrier_eV * const.e) / const.hbar * 1e-9
Gc = 2 * const.e**2 / const.h
RC = R * C
GAMMA = 1 - 1 / math.sqrt(2)


def speed(V):
    return 2 * v0 * math.sinh(V / (2 * VT))


def g_ratio(x):
    return R * Gc * math.exp(-2 * kappa * x)


def V_steady(x):
    return Va / (1 + g_ratio(x))


def relax_rate(x):
    return (1 + g_ratio(x)) / RC


def rhs(x, V):
    return -speed(V), (Va - (1 + g_ratio(x)) * V) / RC


def solve_stage(base, a, guess):
    """Newton solution of Y = base + a f(Y); returns Y."""
    x, V = guess
    for _ in range(30):
        fx, fV = rhs(x, V)
        g = g_ratio(x)
        dfx_dV = -v0 / VT * math.cosh(V / (2 * VT))
        dfV_dx = 2 * kappa * g * V / RC
        diag = 1 + a * (1 + g) / RC
        r1 = x - base[0] - a * fx
        r2 = V - base[1] - a * fV
        det = diag - a * a * dfx_dV * dfV_dx
        dx = (diag * r1 + a * dfx_dV * r2) / det
        dV = (a * dfV_dx * r1 + r2) / det
        x -= dx
        V -= dV
        if abs(dx) + abs(dV) < 1e-11:
            return x, V
    raise ArithmeticError("Newton iteration did not converge")


def sdirk_step(y, h):
    """One two-stage L-stable step; returns new state and error estimate."""
    a = GAMMA * h
    Y1 = solve_stage(y, a, y)
    z1 = (Y1[0] - y[0], Y1[1] - y[1])
    w = (1 - GAMMA) / GAMMA
    base = (y[0] + w * z1[0], y[1] + w * z1[1])
    Y2 = solve_stage(base, a, Y1)
    err = max(abs(Y2[i] - base[i] - z1[i]) for i in (0, 1))
    return Y2, err


def implicit_contact(tol):
    """Adaptive integration up to the contact event x = 0."""
    t, y, h = 0.0, (x_start, V_steady(x_start)), 1e-6
    accepted = rejected = 0
    largest_product = 0.0
    while accepted + rejected < 200000:
        try:
            new, err = sdirk_step(y, h)
        except ArithmeticError:
            h *= 0.25
            rejected += 1
            continue
        if err > tol:
            h *= max(0.2, 0.9 * math.sqrt(tol / err))
            rejected += 1
            continue
        accepted += 1
        largest_product = max(largest_product, h * relax_rate(y[0]))
        if new[0] <= 0:
            s = brentq(lambda q: sdirk_step(y, q)[0][0], 0.0, h,
                       xtol=1e-14, rtol=1e-12)
            end = sdirk_step(y, s)[0]
            return dict(t=t + s, x=end[0], V=end[1], steps=accepted,
                        rejected=rejected, product=largest_product,
                        late=h - s)
        t += h
        y = new
        h *= min(2.0, 0.9 * math.sqrt(tol / max(err, 1e-30)))
    raise RuntimeError("no contact found")


def explicit_contact(h):
    """Fixed-step explicit Euler; also the gap at the first negative V."""
    x, V = x_start, V_steady(x_start)
    n, flip = 0, None
    while x > 0 and n < 1000000:
        fx, fV = rhs(x, V)
        x, V = x + h * fx, V + h * fV
        n += 1
        if V < 0 and flip is None:
            flip = x
    assert x <= 0
    return n * h, n, flip


# Reference: the gap itself as independent variable, so no event is needed
def by_gap(closed, state):
    t, V = state
    fx, fV = rhs(x_start - closed, V)
    return [-1 / fx, -fV / fx]


ref = solve_ivp(by_gap, (0, x_start), [0.0, V_steady(x_start)],
                method="Radau", rtol=1e-9, atol=1e-12)
assert ref.success
t_ref, V_ref = ref.y[0, -1], ref.y[1, -1]

# Quasi-steady contact time, split at the gap where g = 1
x_knee = math.log(R * Gc) / (2 * kappa)
t_before = quad(lambda x: 1 / speed(V_steady(x)), x_knee, x_start,
                limit=200)[0]
t_after = quad(lambda x: 1 / speed(V_steady(x)), 0, x_knee, limit=200)[0]
assert abs((t_before + t_after) / t_ref - 1) < 2e-3

# Eigenvalues of a finite-difference Jacobian against the two rate formulas
eig_rows = []
for x in (x_knee, 0.0):
    V, d = V_steady(x), 1e-6
    col_x = (np.array(rhs(x + d, V)) - np.array(rhs(x - d, V))) / (2 * d)
    col_V = (np.array(rhs(x, V + d)) - np.array(rhs(x, V - d))) / (2 * d)
    eig = np.sort(np.linalg.eigvals(np.column_stack([col_x, col_V])).real)
    slow = (speed(V_steady(x + d)) - speed(V_steady(x - d))) / (2 * d)
    assert abs(-eig[0] / relax_rate(x) - 1) < 0.01
    assert abs(-eig[1] / slow - 1) < 0.02
    eig_rows.append((x, -eig[0], -eig[1]))
grid = np.linspace(0, x_start, 4001)
u_grid = np.array([speed(V_steady(x)) for x in grid])
max_slow = np.max(np.gradient(u_grid, grid))

# Rectification: mean speed under a symmetric voltage oscillation
amp, V_mid = 0.2, V_steady(x_knee)
mean_gain = (speed(V_mid + amp) + speed(V_mid - amp)) / (2 * speed(V_mid))
assert abs(mean_gain / math.cosh(amp / (2 * VT)) - 1) < 1e-10

# Damping of a small voltage error in one long step near contact
x_test, h_test, delta = 0.02, 1e-4, 1e-6
V_test = V_steady(x_test)
damp = (sdirk_step((x_test, V_test + delta), h_test)[0][1]
        - sdirk_step((x_test, V_test), h_test)[0][1]) / delta
q_test = -h_test * relax_rate(x_test)
damp_formula = (1 + (1 - 2 * GAMMA) * q_test) / (1 - GAMMA * q_test)**2
assert abs(damp / damp_formula - 1) < 0.02
explicit_factor = (rhs(x_test, V_test + delta)[1]
                   - rhs(x_test, V_test)[1]) * h_test / delta + 1

# Second-order convergence of the implicit step on the way to the knee
ends = []
for n in (400, 800, 1600):
    y = (0.5, V_steady(0.5))
    for _ in range(n):
        y = sdirk_step(y, 1e-3 / n)[0]
    ends.append(y[0])
order_ratio = (ends[0] - ends[1]) / (ends[1] - ends[2])
assert 3.5 < order_ratio < 4.5

# Adaptive implicit runs with contact location
runs = {tol: implicit_contact(tol) for tol in (1e-5, 1e-7)}
errors = {tol: abs(r["t"] / t_ref - 1) for tol, r in runs.items()}
best = runs[1e-7]
assert errors[1e-7] < 1e-4 and errors[1e-7] < errors[1e-5] / 10
assert abs(best["x"]) < 1e-9 and abs(best["V"] / V_ref - 1) < 1e-3

# Fixed explicit steps: two that lose stability and one that never does
explicit = {}
for h in (10e-6, 5e-6, 2e-6):
    t_c, n, flip = explicit_contact(h)
    g_limit = 2 * RC / h - 1
    x_limit = math.log(R * Gc / g_limit) / (2 * kappa)
    explicit[h] = (t_c, n, flip, x_limit)
    if x_limit > 0:
        assert flip is not None and 0.7 * x_limit < flip < x_limit
        assert t_c < 0.5 * t_ref
    else:
        assert flip is None and abs(t_c / t_ref - 1) < 5e-3
assert explicit[10e-6][0] < 0.1 * t_ref

# Same 10 us step: backward Euler, and explicit Euler without the capacitor
h_fail = 10e-6
y, n_back = (x_start, V_steady(x_start)), 0
while y[0] > 0:
    y = solve_stage(y, h_fail, y)
    n_back += 1
t_back = n_back * h_fail
x, n_red = x_start, 0
while x > 0:
    x -= h_fail * speed(V_steady(x))
    n_red += 1
t_red = n_red * h_fail
assert abs(t_back / t_ref - 1) < 0.01
assert abs(t_red / t_ref - 1) < 0.01

# Neglected ionic current: largest voltage it would drop over R
ion_drop = (2 * exchange_density * math.sinh(Va / (2 * VT))
            * tip_area * 1e-18 * R)
assert ion_drop < 1e-5 * Va

print(f"applied voltage {Va:.2f} V, initial gap {x_start:.1f} nm")
print(f"R = {R/1e3:.0f} kOhm, C = {C*1e12:.0f} pF, RC = {RC*1e6:.1f} us")
print(f"temperature {temperature:.0f} K, barrier {barrier_eV:.1f} eV")
print(f"exchange current density {exchange_density:.1f} A/m^2")
print(f"atomic volume {atomic_volume:.3f} nm^3, tip {tip_area:.0f} nm^2")
print(f"thermal voltage VT = {VT*1e3:.3f} mV")
print(f"exchange speed v0 = {v0:.5f} nm/s")
print(f"kappa = {kappa:.4f} 1/nm, Gc = {Gc*1e6:.3f} uS")
print(f"R*Gc = {R*Gc:.4f}, gap where g = 1: {x_knee:.4f} nm")
print(f"voltage drop by neglected ionic current: {ion_drop*1e6:.3f} uV")
print("gap nm | g | V_s mV | speed nm/s | explicit limit 2/rate us")
for x in (2.0, 0.3, x_knee, 0.05, 0.0):
    print(f"{x:.4f} | {g_ratio(x):.3e} | {V_steady(x)*1e3:.2f} | "
          f"{speed(V_steady(x)):.4g} | {2e6/relax_rate(x):.3f}")
for x, fast, slow in eig_rows:
    print(f"decay rates at {x:.4f} nm: fast {fast:.4e}, slow {slow:.4g} 1/s")
print(f"largest slow rate on the whole path: {max_slow:.1f} 1/s")
print(f"quasi-steady time before g = 1: {t_before*1e3:.3f} ms")
print(f"quasi-steady time after g = 1: {t_after*1e3:.3f} ms")
print(f"reference contact time: {t_ref*1e3:.5f} ms")
print(f"cell voltage at contact: {V_ref*1e3:.3f} mV")
print(f"current at contact: {(Va-V_ref)/R*1e6:.3f} uA")
for tol, r in runs.items():
    print(f"implicit, tolerance {tol:.0e} (nm and V): {r['t']*1e3:.5f} ms")
    print(f"  accepted {r['steps']}, rejected {r['rejected']}, "
          f"relative error {errors[tol]:.1e}")
    print(f"  largest step*rate {r['product']:.1f}, crossing step ends "
          f"{r['late']*1e3:.4f} ms late")
for h, (t_c, n, flip, x_limit) in explicit.items():
    print(f"explicit, step {h*1e6:.0f} us: contact {t_c*1e3:.3f} ms, "
          f"{n} steps")
    if flip is None:
        print("  no stability loss before contact, V never negative")
    else:
        print(f"  stability lost at {x_limit:.4f} nm, "
              f"first V < 0 at {flip:.4f} nm")
print(f"backward Euler, step 10 us: {t_back*1e3:.3f} ms, {n_back} steps")
print(f"explicit without capacitor, step 10 us: {t_red*1e3:.3f} ms")
print(f"mean speed gain for {amp:.1f} V oscillation at g = 1: "
      f"{mean_gain:.2f}")
print(f"error factor, {h_test*1e6:.0f} us step at {x_test:.2f} nm: "
      f"implicit {damp:.4f}, explicit {explicit_factor:.2f}")
print(f"error ratio on halving the implicit step: {order_ratio:.3f}")
print("checks complete")
```

Printed output:

```
applied voltage 0.50 V, initial gap 2.0 nm
R = 100 kOhm, C = 100 pF, RC = 10.0 us
temperature 300 K, barrier 2.0 eV
exchange current density 1.0 A/m^2
atomic volume 0.012 nm^3, tip 100 nm^2
thermal voltage VT = 25.852 mV
exchange speed v0 = 0.07490 nm/s
kappa = 7.2453 1/nm, Gc = 77.481 uS
R*Gc = 7.7481, gap where g = 1: 0.1413 nm
voltage drop by neglected ionic current: 0.158 uV
gap nm | g | V_s mV | speed nm/s | explicit limit 2/rate us
2.0000 | 2.009e-12 | 500.00 | 1187 | 20.000
0.3000 | 1.003e-01 | 454.43 | 491.5 | 18.177
0.1413 | 1.000e+00 | 250.00 | 9.427 | 10.000
0.0500 | 3.754e+00 | 105.17 | 0.5628 | 4.207
0.0000 | 7.748e+00 | 57.16 | 0.2014 | 2.286
decay rates at 0.1413 nm: fast 1.9967e+05, slow 330.8 1/s
decay rates at 0.0000 nm: fast 8.7481e+05, slow 3.561 1/s
largest slow rate on the whole path: 5705.8 1/s
quasi-steady time before g = 1: 4.750 ms
quasi-steady time after g = 1: 218.119 ms
reference contact time: 222.82148 ms
cell voltage at contact: 57.155 mV
current at contact: 4.428 uA
implicit, tolerance 1e-05 (nm and V): 222.81604 ms
  accepted 396, rejected 12, relative error 2.4e-05
  largest step*rate 5117.7, crossing step ends 4.6644 ms late
implicit, tolerance 1e-07 (nm and V): 222.82142 ms
  accepted 3784, rejected 12, relative error 2.6e-07
  largest step*rate 522.5, crossing step ends 0.3264 ms late
explicit, step 10 us: contact 7.400 ms, 740 steps
  stability lost at 0.1413 nm, first V < 0 at 0.1215 nm
explicit, step 5 us: contact 45.245 ms, 9049 steps
  stability lost at 0.0655 nm, first V < 0 at 0.0619 nm
explicit, step 2 us: contact 222.814 ms, 111407 steps
  no stability loss before contact, V never negative
backward Euler, step 10 us: 222.870 ms, 22287 steps
explicit without capacitor, step 10 us: 222.830 ms
mean speed gain for 0.2 V oscillation at g = 1: 23.94
error factor, 100 us step at 0.02 nm: implicit -0.0621, explicit -66.99
error ratio on halving the implicit step: 4.001
checks complete
```
